# Diffusivity of Persistent Random Walks, with Vacancy Diffusion as Example

A calculation of how fast marked nickel ions spread through nickel oxide may end with a hop rate \(\Gamma\) and a hop length \(a\). One must then decide whether \(\Gamma a^2/6\) is already the diffusivity, or whether successive hops remember each other enough to change it. For ions moved by vacancies they do: an ion that has just hopped has an empty site behind it, so a hop back is more likely than a hop in any other single direction. The theorem below gives the correction from one number, the mean cosine between successive hops, and states what else must hold for that number to suffice.

## Assumptions and theorem

A particle in \(d\) dimensions makes hops \(a\mathbf u_1,a\mathbf u_2,\dots\) at times \(T_1<T_2<\dots\), with \(|\mathbf u_n|=1\). Its displacement after \(n\) hops is \(\mathbf R_n=a\sum_{i=1}^n\mathbf u_i\). Let \(\mathcal F_n\) denote the past up to hop \(n\), that is, the directions and times of the first \(n\) hops. Angle brackets and \(E\) both denote averages over realizations. Assume:

**(A) Persistence.** There is one constant \(c\), with \(-1<c<1\), such that for every \(n\ge1\)
\[
E[\mathbf u_{n+1}\,|\,\mathcal F_n]=c\,\mathbf u_n .
\]

**(B) Hop rate.** The number \(N(t)\) of hops up to time \(t\) has a finite mean, and \(E[N(t)]/t\to\Gamma\) with \(0<\Gamma<\infty\).

Taking the scalar product of (A) with \(\mathbf u_n\) shows that \(c\) is the mean cosine between successive hops. The converse fails: a mean cosine \(c\) does not imply (A), even for a Markov sequence of hops.

**Theorem.** Under (A) and (B),
\[
D\equiv\lim_{t\to\infty}\frac{\langle|\mathbf R_{N(t)}|^2\rangle}{2d\,t}
=\frac{\Gamma a^2}{2d}\,\frac{1+c}{1-c}.
\]

The factor \(f=(1+c)/(1-c)\) compares the walk with an uncorrelated one of the same \(\Gamma\) and \(a\). This \(D\) is the trace of the diffusion tensor divided by \(d\). If the tensor is isotropic, as it is for the vacancy mechanism in a cubic crystal treated below, \(D\) holds along every axis.

## The walk counted in hops

**Lemma 1.** For \(m\ge1\) and \(k\ge0\), \(\langle\mathbf u_m\cdot\mathbf u_{m+k}\rangle=c^k\).

*Proof.* For \(k=0\) the product is 1. For \(k\ge1\), average first over the last hop with its past held fixed. Since \(\mathbf u_m\) belongs to that past,
\[
\langle\mathbf u_m\cdot\mathbf u_{m+k}\rangle
=\langle\mathbf u_m\cdot E[\mathbf u_{m+k}|\mathcal F_{m+k-1}]\rangle
=c\,\langle\mathbf u_m\cdot\mathbf u_{m+k-1}\rangle .
\]
Repeating this \(k\) times gives \(c^k\). The distribution of the first direction plays no part. \(\square\)

**Lemma 2.** After \(N\) hops,
\[
\frac{\langle|\mathbf R_N|^2\rangle}{a^2}
=N\,\frac{1+c}{1-c}-\frac{2c(1-c^N)}{(1-c)^2}.
\]

*Proof.* The square of the sum has \(N\) diagonal terms equal to 1. Each pair of hops separated by \(k\) appears twice, and there are \(N-k\) such pairs:
\[
\frac{\langle|\mathbf R_N|^2\rangle}{a^2}=N+2\sum_{k=1}^{N-1}(N-k)c^k .
\]
Call the sum \(A\). Multiplying by \(c\) and shifting the index gives \(cA=\sum_{k=2}^{N}(N-k+1)c^k\). In \(A-cA\) the term \(k=1\) leaves \((N-1)c\), and each \(k\) from 2 to \(N\) leaves \(-c^k\) (the term \(k=N\) of \(A\) is zero). Hence
\[
(1-c)A=(N-1)c-\sum_{k=2}^{N}c^k
=Nc-\sum_{k=1}^{N}c^k
=Nc-\frac{c(1-c^N)}{1-c}.
\]
Therefore
\[
N+2A=N\left(1+\frac{2c}{1-c}\right)-\frac{2c(1-c^N)}{(1-c)^2},
\]
and the bracket equals \((1+c)/(1-c)\). \(\square\)

The second term stays bounded as \(N\) grows, so the mean square displacement per hop tends to \(a^2f\). It approaches this value from below for \(c>0\), because the last few of the \(N\) hops lack part of their correlated successors, and from above for \(c<0\).

Take a walk on a square lattice that goes forward with probability 0.5, back with 0.2, and to each side with 0.15. Then \(c=0.5-0.2=0.3\) and \(f=1.3/0.7=1.857\). For seven hops the lemma gives \(13.000-1.224=11.776\), about 9% below the asymptotic line \(7f\). A sum over all seven-hop paths with a given first direction, each weighted by its probability, gives the same 11.776.

## From hops to time

Replacing \(N\) by \(\Gamma t\) in Lemma 2 needs a justification, because the waiting times may depend on the directions. A vacancy mechanism has this feature: many reversals happen soon after a hop, made by the same vacancy, while hops caused by a new vacancy typically come late. The following combination removes the difficulty.

**Lemma 3.** Let \(\mathbf S_n=\mathbf R_n+\dfrac{ac}{1-c}\mathbf u_n\) and \(\mathbf X_{n+1}=\mathbf S_{n+1}-\mathbf S_n\). Then
\[
E[\mathbf X_{n+1}|\mathcal F_n]=0,\qquad
E[|\mathbf X_{n+1}|^2|\mathcal F_n]=a^2\,\frac{1+c}{1-c}.
\]

*Proof.* The displacement grows by \(a\mathbf u_{n+1}\), so
\[
\mathbf X_{n+1}=a\mathbf u_{n+1}+\frac{ac}{1-c}(\mathbf u_{n+1}-\mathbf u_n)
=\frac{a}{1-c}(\mathbf u_{n+1}-c\,\mathbf u_n),
\]
because \(1+c/(1-c)=1/(1-c)\). Its conditional mean vanishes by (A). For the square,
\[
E[|\mathbf u_{n+1}-c\mathbf u_n|^2|\mathcal F_n]
=1-2c\,\mathbf u_n\cdot(c\mathbf u_n)+c^2=1-c^2 .
\]
Multiplying by \(a^2/(1-c)^2\) and cancelling one factor \(1-c\) gives the result. \(\square\)

The added term has a direct meaning. After hop \(n\), the expected further displacement is \(a(c+c^2+\dots)\mathbf u_n=ac\,\mathbf u_n/(1-c)\). Thus \(\mathbf S_n\) is the place where the particle is expected to end up, and that forecast changes without bias.

*Proof of the theorem.* Follow \(\mathbf S\) up to the first hop after time \(t\), which has number \(N(t)+1\). Let \(I_n=1\) if \(T_n\le t\) and \(I_n=0\) otherwise. Then
\[
\mathbf M\equiv\mathbf S_{N(t)+1}-\mathbf S_1=\sum_{n\ge1}I_n\mathbf X_{n+1}.
\]
The value of \(I_n\) is known from \(\mathcal F_n\), before hop \(n+1\) is drawn. For \(m<n\), averaging over hop \(n+1\) first therefore gives
\[
\langle I_m\mathbf X_{m+1}\cdot I_n\mathbf X_{n+1}\rangle
=\langle I_mI_n\mathbf X_{m+1}\cdot E[\mathbf X_{n+1}|\mathcal F_n]\rangle=0 .
\]
The diagonal terms remain. Since \(\sum_nI_n=N(t)\),
\[
\langle|\mathbf M|^2\rangle=a^2f\sum_{n\ge1}\langle I_n\rangle=a^2f\,E[N(t)].
\]
The infinite sum is legitimate: the mean square of its tail beyond term \(n_0\) is \(a^2f\sum_{n>n_0}\langle I_n\rangle\), which tends to zero because \(E[N(t)]\) is finite.

It remains to return to \(\mathbf R\). The definitions give \(\mathbf S_1=a\mathbf u_1/(1-c)\) and \(\mathbf S_{N(t)+1}=\mathbf R_{N(t)}+a\mathbf u_{N(t)+1}/(1-c)\). Hence
\[
\mathbf R_{N(t)}=\mathbf M+\mathbf B,\qquad
\mathbf B=\frac{a}{1-c}(\mathbf u_1-\mathbf u_{N(t)+1}),\qquad
|\mathbf B|\le\frac{2a}{1-c}.
\]
In \(\langle|\mathbf R|^2\rangle=\langle|\mathbf M|^2\rangle+2\langle\mathbf M\cdot\mathbf B\rangle+\langle|\mathbf B|^2\rangle\), the last term is bounded. By the Cauchy–Schwarz inequality the middle term is at most \(\frac{4a}{1-c}\langle|\mathbf M|^2\rangle^{1/2}\), which grows as \(\sqrt t\). Both vanish after division by \(t\), and \(E[N(t)]/t\to\Gamma\) gives the theorem. \(\square\)

**A case with correlated timing.** On a line with \(a=1\), let a particle that has just hopped either reverse at rate 5 or lose its memory at rate 3. Without memory it hops at total rate 0.4, to either side with equal probability. A reversal occurs with probability 5/8 and a fresh hop has zero mean direction, so \(c=-0.625\). The mean time between hops is \(1/8+(3/8)/0.4=1.0625\), so \(\Gamma=0.9412\). The theorem gives
\[
D=\frac{0.9412}{2}\cdot\frac{0.375}{1.625}=0.1086 .
\]
An independent value follows from the rate equations: a density wave of small wave number \(k\) decays at rate \(Dk^2\), and the slowest decay rate computed from their matrix also gives 0.1086.

**Limits.** For \(c=0\) the diffusivity is that of the ordinary random walk, \(\Gamma a^2/(2d)\). For \(c\) near 1, define the speed \(v=\Gamma a\) and the persistence length \(\ell=a(1+c+c^2+\dots)=a/(1-c)\). Then
\[
D=\frac{(1+c)\,v\ell}{2d}\;\to\;\frac{v\ell}{d}
\]
when \(c\to1\) with \(v\) and \(\ell\) held fixed, which is the diffusivity of a particle that moves at constant speed \(v\) and forgets its direction over the path length \(\ell\). At \(c=1\) itself the motion is straight and has no diffusivity. For \(c=-1+\varepsilon\) with small \(\varepsilon\), \(f\approx\varepsilon/2\). On a given lattice most hops are then exact reversals, so the particle shuttles between two sites and advances when the shuttling is broken. Without a lattice, hops that nearly reverse can instead add up to a slow drift of the pair of end points, with the same \(f\).

## Where a mean cosine is not enough

If (A) fails but the correlations \(g_k=\langle\mathbf u_m\cdot\mathbf u_{m+k}\rangle\) are independent of \(m\) and decay geometrically, the expansion in Lemma 2 still gives a long-time factor \(1+2\sum_{k\ge1}g_k\) per hop. Three examples show how it departs from \((1+c)/(1-c)\). In each, a direct summation of the correlations from the hop probabilities agrees with the closed formula.

**A preferred turning sense.** In a plane, let each hop be turned from the last by an independent angle \(\theta\), and let \(z=\langle e^{i\theta}\rangle\). Writing directions as complex numbers gives \(g_k=\mathrm{Re}\,z^k\), so the factor is
\[
\mathrm{Re}\left(1+\frac{2z}{1-z}\right)=\mathrm{Re}\,\frac{1+z}{1-z}=\frac{1-|z|^2}{|1-z|^2}.
\]
With probabilities 0.5 forward, 0.3 left and 0.2 back, \(z=0.3+0.3i\). The factor is \(0.82/0.58=1.414\), whereas \(c=0.3\) alone would suggest 1.857. The path curls, and the curling shortens its reach.

**Persistence that depends on direction.** On the square lattice let hops along \(x\) go forward with probability 0.7 and back with 0.1, and hops along \(y\) forward with 0.3 and back with 0.5. Each sideways turn has probability 0.1. The cosines are \(c_x=0.6\) and \(c_y=-0.2\). Sideways turns cancel in the mean, so a hop along \(x\) has correlations \(c_x^k\) and one along \(y\) has \(c_y^k\). Half the hops are of each kind, and the factor is
\[
\tfrac12\left(\frac{1.6}{0.4}+\frac{0.8}{1.2}\right)=2.333 .
\]
The average cosine 0.2 would give 1.5. In this model the average cosine gives too small a factor whenever \(c_x\ne c_y\), because \((1+c)/(1-c)=2/(1-c)-1\) is a convex function of \(c\).

**Memory of the hop before last.** On a line let the first two hops be independent, each to either side with equal probability. Given the past, let the mean of every later hop \(u_{n+1}\) be \(q\,u_{n-1}\) with \(|q|<1\), whatever \(u_n\) is. Odd and even hops then form two independent sequences, so \(g_{2j}=q^j\) and odd correlations vanish. The factor is \((1+q)/(1-q)\) although \(c=0\). For \(q=0.5\) it is 3 instead of 1.

## Vacancy diffusion on an fcc sublattice

Let a marked ion sit among host ions on an fcc lattice with few vacancies. A vacancy swaps places with each of its 12 neighbours at the same rate \(w\), whether the neighbour is marked or not.

**Proposition.** In the dilute limit the marked ion satisfies (A), with
\[
c=-\frac1{12}\left\langle
\frac{\sin(\mathbf k\cdot\mathbf b)\sum_j\cos\theta_j\,\sin(\mathbf k\cdot\mathbf r_j)}{1-\lambda(\mathbf k)}
\right\rangle_{\mathbf k},\qquad
\lambda(\mathbf k)=\frac1{12}\sum_j\cos(\mathbf k\cdot\mathbf r_j).
\]
Here \(\mathbf b\) is the last hop, \(\mathbf r_j\) are the 12 neighbour vectors, \(\theta_j\) is the angle between \(\mathbf r_j\) and \(\mathbf b\), and the average runs over the Brillouin zone.

*Proof.* Put the origin at the ion after its hop. The vacancy is then at \(-\mathbf b\). Host ions are alike, so nothing else about the past matters. The lattice is unchanged by a half turn about \(\mathbf b\), so the mean next direction lies along \(\mathbf b\). All 12 hop directions are equivalent, so \(c\) is the same for each. If the vacancy wanders off for good, the next one arrives without directional bias and adds nothing to \(c\). This establishes (A).

Let \(V_j\) be the expected number of visits of the vacancy to \(\mathbf r_j\) before it swaps with the ion. Each visit ends in that swap with probability 1/12, and the ion then hops along \(\mathbf r_j\). Hence \(c=\frac1{12}\sum_j\cos\theta_jV_j\).

Compare this with a free walk that treats the origin as an ordinary site. One step multiplies the Fourier transform of its distribution by \(\lambda\). Summing over all steps gives \(1/(1-\lambda)\), so the expected number of visits to a site at displacement \(\mathbf r\) from the start is \(G(\mathbf r)=\langle\cos(\mathbf k\cdot\mathbf r)/(1-\lambda)\rangle_{\mathbf k}\), which is finite in three dimensions. Visits before the first arrival at the origin are all visits minus the later ones:
\[
V_j=G(\mathbf r_j+\mathbf b)-H\,G(\mathbf r_j),
\]
where \(H\) is the probability of ever reaching the origin. The value \(G(\mathbf r_j)\) is the same for all \(j\), and \(\sum_j\cos\theta_j=0\), so the second term drops out of \(c\). In the first, use
\[
\cos(\mathbf k\cdot(\mathbf r_j+\mathbf b))=\cos(\mathbf k\cdot\mathbf r_j)\cos(\mathbf k\cdot\mathbf b)-\sin(\mathbf k\cdot\mathbf r_j)\sin(\mathbf k\cdot\mathbf b).
\]
The cosine products cancel between \(\mathbf r_j\) and \(-\mathbf r_j\), whose \(\cos\theta_j\) are opposite. The sine products give the stated formula. \(\square\)

The zone average is \(c=-0.12268\), so \(f=0.87732/1.12268=0.7815\). Solving the vacancy's rate equations in a finite box, ten half lattice constants from the ion to each wall, gives \(c=-0.1225\) when a vacancy that crosses the wall is replaced by a fresh one. The same solution confirms that the mean next hop lies along the last one. In the box the next hop is a reversal with probability 0.167. Reversals alone would give a cosine of \(-0.167\); the other eleven directions together return \(+0.044\).

## Nickel ions in nickel oxide

The cations of NiO form an fcc sublattice and move by cation vacancies. The inputs are rough typical values: lattice constant 0.418 nm, migration barrier 1.5 eV, attempt frequency \(10^{13}\) Hz and vacancy fraction \(x=10^{-4}\), at 1300 K, where \(k_BT=0.1120\) eV. With a thermally activated swap rate,
\[
w=10^{13}\,e^{-1.5/0.1120}\ \mathrm{s^{-1}}\approx1.53\times10^{7}\ \mathrm{s^{-1}}.
\]
Each of the 12 neighbouring sites is vacant with probability \(x\), so \(\Gamma=12xw=1.84\times10^4\ \mathrm{s^{-1}}\). The hop length is \(0.418/\sqrt2=0.2956\) nm, or \(2.956\times10^{-8}\) cm. Then
\[
\frac{\Gamma a^2}{6}=2.67\times10^{-12}\ \mathrm{cm^2/s},\qquad
D=0.7815\times2.67\times10^{-12}=2.09\times10^{-12}\ \mathrm{cm^2/s}.
\]
In 10 h the rms displacement along one axis, \(\sqrt{2Dt}\), is about 3900 nm; without the correlation factor it would be 4400 nm. The diffusivity falls by 22% and the depth by 12%. In this model \(f\) depends on neither temperature nor barrier, so it does not alter a fitted activation energy.

Within the model the factor is well determined, but the hop rate is not; the barrier, attempt frequency and vacancy fraction given above only let the arithmetic be followed. A barrier lower by 0.1 eV multiplies \(D\) by 2.4, and a temperature higher by 10 K multiplies it by 1.11 at fixed vacancy fraction. Grain boundaries 1 nm wide around square columnar grains of 5000 nm occupy \(2\times1/5000\) of the cross-section. If diffusion in them is 1000 times faster, an assumed ratio, they add 40% to the mean \(D\) along the columns. With these assumed numbers that is more than the correlation removes. The addition grows in proportion to the ratio, which in real polycrystals may be well above 1000. The area-weighted \(D\) fixes the mean square depth. It describes the shape of the profile only approximately when the depth is smaller than the grain size, as it is here after 10 h.

A growing scale also breaks the assumption of a uniform vacancy fraction. Let oxygen uptake create doubly charged vacancies balanced by holes of concentration \(h\), and let \(p\) be the oxygen pressure. Mass action gives \(xh^2\propto p^{1/2}\), and neutrality gives \(h\propto x\), so \(x\propto p^{1/6}\). At fixed temperature, a drop from 760 to 76 Torr then multiplies \(D\) by 0.68. The exponent depends on the charge state: for singly charged vacancies \(xh\propto p^{1/2}\) gives \(x\propto p^{1/4}\) and a factor 0.56, and a mixture of the two lies in between. The oxygen activity falls by many decades from the gas side to the metal, so the depth above describes a uniform crystal, not a growing scale. Nor does \(f\) belong in the net flux of nickel through a scale. That flux counts all ions, not marked ones, and follows from the motion of the vacancies, whose successive jumps are uncorrelated in this model.

Smaller effects act on the hops themselves. If the marked ion's barrier is 0.01 eV below the host's, its swap rate rises by 9.3% but \(D\) by 7.2%, because the faster swap also makes a reversal more likely: \(c\) in the box moves from \(-0.123\) to \(-0.132\). Linear interpolation between the dilute limit and a lone ion among vacancies, for which \(f=1\), gives a relative change of \(f\) of \(3\times10^{-5}\) at this vacancy fraction, which should be read as an order of magnitude, since the true dependence need not be linear. The leading tunnelling correction, \((h_{\mathrm P}\nu/k_BT)^2/24\), contains Planck's constant \(h_{\mathrm P}\) and the magnitude \(\nu\) of the imaginary frequency at the barrier top. If \(\nu\) is assumed equal to the attempt frequency, the correction is 0.6% of the rate. The numerical output below lists these values with their inputs.

## Computed results

```
GENERAL LAW
square lattice, mean cosine: 0.300
square lattice, long-time factor: 1.8571
<R^2>/a^2 after 7 hops, all paths: 11.775778
<R^2>/a^2 after 7 hops, formula: 11.775778
fast reversals, mean cosine: -0.6250
fast reversals, hop rate (model units): 0.94118
fast reversals, D from spectrum (model units): 0.108597
fast reversals, D from law (model units): 0.108597
WHERE THE CONDITION FAILS (mean cosine, true factor, naive law)
one-sided turning: 0.300, 1.4138, 1.8571
unequal x and y cosines: 0.200, 2.3333, 1.5000
memory of hop before last: 0.000, 3.0000, 1.0000
VACANCY MECHANISM ON FCC SUBLATTICE
mean cosine, zone integral: -0.12268
mean cosine, finite cluster: -0.12252
probability that next hop reverses, cluster: 0.1666
factor, zone integral: 0.78145
factor, full hop matrix of cluster: 0.78170
NICKEL IONS IN NiO, ROUGH INPUTS
temperature: 1300 K; kT: 0.11203 eV
lattice constant: 0.418 nm; hop: 0.2956 nm
barrier: 1.50 eV; attempts: 1.0e+13 Hz
vacancy fraction: 1.0e-04
vacancy exchange rate per neighbour: 1.531e+07 1/s
ion hop rate: 1.837e+04 1/s
D without correlation: 2.674e-12 cm2/s
D with correlation: 2.090e-12 cm2/s
rms displacement along one axis in 10 h, without correlation: 4388 nm
same, with correlation: 3879 nm
NEGLECTED EFFECTS AND INPUT ERRORS
grain boundaries: width 1 nm, grain 5000 nm, assumed D ratio 1000
grain-boundary addition to D, relative: 0.40
D multiplier, barrier lower by 0.1 eV: 2.44
D multiplier, 10 K hotter: 1.108
D multiplier, oxygen 760 to 76 Torr: 0.681
marked-ion barrier lower by 0.01 eV, rate ratio: 1.0934
same, mean cosine in cluster: -0.13245
same, D multiplier: 1.0715
finite vacancy fraction, relative change of factor: 2.8e-05
tunnelling, leading relative rate correction: 5.7e-03
```
